**Kane-Mele Pfaffian: vortex pairs and the Z2 index**

For a gapped, time-reversal-invariant lattice insulator in two dimensions, the program studies P(k) = Pf⟨u_i(k)|Θu_j(k)⟩, where u_i are occupied states and Θ is time reversal. It asserts that zeros at k and −k have opposite vorticity, that |P| = 1 at the invariant momenta, and that N = W − D. Here N is the vorticity sum in half the zone, W is the even boundary winding of P in a Kramers gauge, and D is the boundary Berry phase in the same gauge minus the half-zone Berry flux, divided by 2π. Another Kramers gauge can shift W and D by the same even integer, so only N and the parity of D are fixed. D is computed without P, and at zero Rashba coupling its parity is compared with that of the spin-up Chern number. Three honeycomb insulators give one, zero and four zeros in the half zone, with Z2 indices 1, 0 and 0. Further assertions cover the transformation laws of P, its vanishing at sampled points of the zero line when the staggered potential is absent, and the loss of |P| = 1 at an invariant momentum in an atomic-position basis.

## Verification by program

```python
"""
Result under test: for a gapped, time-reversal-invariant 2D lattice insulator,
P(k) = Pf <u_i(k)|Theta u_j(k)>, when its zeros are isolated, has them in pairs
+k, -k of opposite vorticity,
and the vorticity sum N in half the zone obeys N = W - D, where
  W = winding of P on the half-zone boundary in a Kramers gauge (even),
  D = (boundary integral of A in the same gauge - half-zone integral of F) / (2 pi),
so that N mod 2 = D mod 2 is the Z2 index. Another Kramers gauge can shift
W and D by the same even integer.
Model: honeycomb lattice, basis (A up, A down, B up, B down), energies in t.
k1, k2: reduced momenta in rad; v: staggered potential; r: Rashba coupling;
t3: third-neighbour hopping; SO: intrinsic spin-orbit coupling.
"""
import numpy as np
from scipy.linalg import expm, logm
from scipy.optimize import fsolve, minimize_scalar

HOP = (1.0, 0.95, 1.05)
SO = 0.2
GRID = 100
HALF = GRID // 2
TWO_PI = 2 * np.pi
I2 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0])
J = np.array([[0, 1], [-1, 0]])
THETA = np.kron(I2, J)          # Theta = THETA times complex conjugation
BONDS = [(np.sqrt(3) / 2, 0.5), (-np.sqrt(3) / 2, 0.5), (0.0, -1.0)]


def dag(a):
    return np.conj(np.swapaxes(a, -1, -2))


def so_sum(k1, k2):
    return 2 * (np.sin(k1) - np.sin(k2) + np.sin(k2 - k1))


def hamiltonian(k1, k2, v, r, t3):
    k1, k2 = np.asarray(k1, float), np.asarray(k2, float)
    phases = [np.ones_like(k1), np.exp(-1j * k1), np.exp(-1j * k2)]
    third = t3 * (np.exp(-1j * (k1 + k2)) + 2 * np.cos(k1 - k2))
    hop = third[..., None, None] * I2
    for t, (dx, dy), ph in zip(HOP, BONDS, phases):
        hop = hop + ph[..., None, None] * (t * I2 + 1j * r * (dy * SX - dx * SY))
    onsite = v * I2 + SO * so_sum(k1, k2)[..., None, None] * SZ
    h = np.zeros(k1.shape + (4, 4), complex)
    h[..., :2, :2] = onsite
    h[..., 2:, 2:] = -onsite
    h[..., :2, 2:] = hop
    h[..., 2:, :2] = dag(hop)
    return h


def occupied(k, par):
    return np.linalg.eigh(hamiltonian(k[0], k[1], *par))[1][:, :2]


def pfaffian(u):
    return (dag(u) @ THETA @ np.conj(u))[..., 0, 1]


def unitary_part(a):
    x, _, y = np.linalg.svd(a)
    return x @ y


def plaquette_phase(l1, l2):
    return np.angle(l1 * np.roll(l2, -1, 0) * np.conj(np.roll(l1, -1, 1) * l2))


def kramers_frame(u):
    return np.column_stack([u[:, 0], THETA @ np.conj(u[:, 0])])


def boundary_circle(u):
    """Integral of A and winding of P on one circle, in a smooth Kramers gauge."""
    frames = [kramers_frame(u[0])]
    for j in range(1, HALF + 1):
        frames.append(u[j] @ unitary_part(dag(u[j]) @ frames[-1]))
    generator = logm(dag(frames[HALF]) @ kramers_frame(u[HALF]))
    frames = [f @ expm(generator * j / HALF) for j, f in enumerate(frames)]
    for j in range(HALF + 1, GRID):
        frames.append(THETA @ np.conj(frames[GRID - j]) @ J)
    f = np.array(frames)
    nxt = np.roll(f, -1, 0)
    a_integral = -np.angle(np.linalg.det(dag(f) @ nxt)).sum()
    p = pfaffian(f)
    winding = np.angle(np.roll(p, -1) * np.conj(p)).sum() / TWO_PI
    assert abs(winding - round(winding)) < 1e-7
    assert round(winding) % 2 == 0
    return a_integral, round(winding)


def analyse(par):
    k = TWO_PI * np.arange(GRID) / GRID
    k1, k2 = np.meshgrid(k, k, indexing="ij")
    energy, vec = np.linalg.eigh(hamiltonian(k1, k2, *par))
    u = vec[..., :2]
    p = pfaffian(u)
    l1 = np.linalg.det(dag(u) @ np.roll(u, -1, 0))
    l2 = np.linalg.det(dag(u) @ np.roll(u, -1, 1))
    # Gauge-invariant phase steps of P; removing the flux leaves its vorticity.
    e1 = np.angle(np.roll(p, -1, 0) * l1 * np.conj(p))
    e2 = np.angle(np.roll(p, -1, 1) * l2 * np.conj(p))
    flux = plaquette_phase(l1, l2)
    raw = (e1 + np.roll(e2, -1, 0) - np.roll(e1, -1, 1) - e2 - flux) / TWO_PI
    vort = np.rint(raw).astype(int)
    assert np.max(abs(raw - vort)) < 1e-7
    assert np.array_equal(vort, -vort[::-1, ::-1])
    trim = p[::HALF, ::HALF]
    assert np.allclose(abs(trim), 1, atol=1e-10)
    a0, w0 = boundary_circle(u[:, 0])
    a1, w1 = boundary_circle(u[:, HALF])
    d_raw = (a0 - a1 + flux[:, :HALF].sum()) / TWO_PI
    d = round(d_raw)
    assert abs(d_raw - d) < 1e-6
    n = int(vort[:, :HALF].sum())
    count = int(np.count_nonzero(vort[:, :HALF]))
    assert np.max(abs(vort)) <= 1
    assert n == (w0 - w1) - d
    assert count % 2 == d % 2
    cells = [(i, j) for i, j in np.argwhere(vort) if j < HALF]
    return dict(gap=(energy[..., 2] - energy[..., 1]).min(), n=n, w=w0 - w1,
                d=d, count=count, pmin=abs(p).min(),
                zeros=[((i + 0.5) * TWO_PI / GRID, (j + 0.5) * TWO_PI / GRID,
                        vort[i, j]) for i, j in cells])


def local_pfaffian(k, ref, par):
    u = occupied(k, par)
    return pfaffian(u @ unitary_part(dag(u) @ ref))


def find_zero(start, par):
    ref = occupied(start, par)

    def equations(k):
        p = local_pfaffian(k, ref, par)
        return [p.real, p.imag]
    root = fsolve(equations, start, xtol=1e-12)
    assert abs(local_pfaffian(root, ref, par)) < 1e-8
    return root


def circle_winding(center, par, radius=0.03):
    ref = occupied(center, par)
    angles = TWO_PI * np.arange(80) / 80
    p = np.array([local_pfaffian(center + radius * np.array([np.cos(a), np.sin(a)]),
                                 ref, par) for a in angles])
    return round(np.angle(np.roll(p, -1) * np.conj(p)).sum() / TWO_PI)


def spin_up_chern(v, t3):
    k = TWO_PI * np.arange(GRID) / GRID
    k1, k2 = np.meshgrid(k, k, indexing="ij")
    h = hamiltonian(k1, k2, v, 0.0, t3)[..., ::2, ::2]
    u = np.linalg.eigh(h)[1][..., 0]
    l1 = np.sum(np.conj(u) * np.roll(u, -1, 0), axis=-1)
    l2 = np.sum(np.conj(u) * np.roll(u, -1, 1), axis=-1)
    return round(-plaquette_phase(l1, l2).sum() / TWO_PI)


# Transformation laws, in unrelated numerical gauges and for a 4 by 4 Pfaffian.
rng = np.random.default_rng(4)
topo = (0.3, 0.1, 0.0)
for _ in range(10):
    q = rng.uniform(0, TWO_PI, 2)
    assert np.allclose(THETA @ np.conj(hamiltonian(*q, *topo)) @ THETA.T,
                       hamiltonian(*(-q), *topo))
    up, um = occupied(q, topo), occupied(-q, topo)
    w_matrix = dag(um) @ THETA @ np.conj(up)
    assert np.isclose(pfaffian(um), np.linalg.det(w_matrix) * np.conj(pfaffian(up)))


def pf4(a):
    return a[0, 1] * a[2, 3] - a[0, 2] * a[1, 3] + a[0, 3] * a[1, 2]


z = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
gauge = unitary_part(rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)))
skew = z - z.T
assert np.isclose(pf4(dag(gauge) @ skew @ np.conj(gauge)),
                  np.conj(np.linalg.det(gauge)) * pf4(skew))

print("neighbour hoppings (t):", *HOP)
print(f"intrinsic spin-orbit coupling (t): {SO}")
cases = {"topological": topo, "trivial": (1.5, 0.1, 0.0),
         "third-neighbour": (0.3, 0.1, 0.8)}
results = {}
for name, par in cases.items():
    res = analyse(par)
    results[name] = res
    assert res["gap"] > 0.05
    chern = spin_up_chern(par[0], par[2])
    conserved = analyse((par[0], 0.0, par[2]))
    assert conserved["d"] % 2 == chern % 2
    print(f"{name}: v, Rashba, t3 (t) = {par[0]}, {par[1]}, {par[2]}")
    print(f"  smallest direct gap on grid (t): {res['gap']:.4f}")
    print(f"  smallest |P| on grid: {res['pmin']:.4f}")
    print(f"  zeros in half zone: {res['count']}")
    print(f"  N, W, D: {res['n']}, {res['w']}, {res['d']}")
    print(f"  Z2 index D mod 2: {res['d'] % 2}")
    print(f"  spin-up Chern number at zero Rashba: {chern}")
    for a, b, vorticity in res["zeros"]:
        root = find_zero(np.array([a, b]), par)
        plus, minus = circle_winding(root, par), circle_winding(-root, par)
        assert plus == vorticity and minus == -plus
        print(f"  zero k1, k2 (rad): {root[0]:.5f}, {root[1]:.5f};"
              f" winding at +k, -k: {plus:+d}, {minus:+d}")

assert results["topological"]["d"] % 2 == 1
assert results["trivial"]["d"] % 2 == 0
assert results["third-neighbour"]["d"] % 2 == 0
assert results["third-neighbour"]["count"] > 0


# With conserved spin the zero sits where the intersublattice hopping vanishes.
def hopping_equations(k):
    f = HOP[0] + HOP[1] * np.exp(-1j * k[0]) + HOP[2] * np.exp(-1j * k[1])
    return [f.real, f.imag]


guess = np.array([2 * TWO_PI / 3, TWO_PI / 3])
dirac = fsolve(hopping_equations, guess, xtol=1e-12)
root = find_zero(guess + 0.01, (0.3, 0.0, 0.0))
assert np.allclose(root, dirac, atol=1e-7)
print(f"hopping zero k1, k2 (rad): {dirac[0]:.5f}, {dirac[1]:.5f}")
for v in (0.3, 1.5):
    mp, mm = v + SO * so_sum(*dirac), v + SO * so_sum(*(-dirac))
    overlap = abs(pfaffian(occupied(dirac, (v, 0.0, 0.0))))
    assert np.isclose(overlap, 0 if mp * mm < 0 else 1, atol=1e-7)
    print(f"v={v} t: spin-up masses at +k, -k (t): {mp:.4f}, {mm:.4f};"
          f" |P|={overlap:.4f}")

# At v=0 the zeros form a line; a staggered potential lifts it, except possibly
# at isolated points. The scan follows the branch of the line with k1 < pi.
for k2 in (2.0, 2.4, 2.8):
    k1 = np.arccos(-(HOP[0] + HOP[2] * np.cos(k2)) / HOP[1])
    assert abs(pfaffian(occupied((k1, k2), (0.0, 0.0, 0.0)))) < 1e-7
    minima = []
    for v in (0.0, 0.3):
        scan = minimize_scalar(
            lambda x: abs(pfaffian(occupied((x, k2), (v, 0.1, 0.0)))),
            bounds=(k1 - 0.3, k1 + 0.3), method="bounded",
            options={"xatol": 1e-10})
        minima.append(scan.fun)
    assert minima[0] < 1e-6 and minima[1] > 0.01
    print(f"k2={k2} rad: local min |P| at v=0, 0.3 t:"
          f" {minima[0]:.1e}, {minima[1]:.4f}")

# Atomic-position phases spoil the unit modulus at a nonzero invariant momentum.
m_point = np.array([np.pi, 0.0])
u = occupied(m_point, topo)
position_phase = np.exp(-1j * m_point.sum() / 3)
shifted = np.diag([1, 1, position_phase, position_phase]) @ u
assert np.isclose(abs(pfaffian(u)), 1)
assert abs(pfaffian(shifted)) < 0.99
print(f"|P| at (pi,0), periodic basis: {abs(pfaffian(u)):.4f}")
print(f"|P| at (pi,0), atomic-position basis: {abs(pfaffian(shifted)):.4f}")
print("tests ok")
```

Printed output:

```
neighbour hoppings (t): 1.0 0.95 1.05
intrinsic spin-orbit coupling (t): 0.2
topological: v, Rashba, t3 (t) = 0.3, 0.1, 0.0
  smallest direct gap on grid (t): 1.3434
  smallest |P| on grid: 0.0236
  zeros in half zone: 1
  N, W, D: 1, 0, -1
  Z2 index D mod 2: 1
  spin-up Chern number at zero Rashba: 1
  zero k1, k2 (rad): 4.27778, 2.17904; winding at +k, -k: +1, -1
trivial: v, Rashba, t3 (t) = 1.5, 0.1, 0.0
  smallest direct gap on grid (t): 0.9586
  smallest |P| on grid: 0.6317
  zeros in half zone: 0
  N, W, D: 0, 0, 0
  Z2 index D mod 2: 0
  spin-up Chern number at zero Rashba: 0
third-neighbour: v, Rashba, t3 (t) = 0.3, 0.1, 0.8
  smallest direct gap on grid (t): 0.9304
  smallest |P| on grid: 0.0024
  zeros in half zone: 4
  N, W, D: -2, 0, 2
  Z2 index D mod 2: 0
  spin-up Chern number at zero Rashba: -2
  zero k1, k2 (rad): 3.50976, 1.71532; winding at +k, -k: -1, +1
  zero k1, k2 (rad): 4.02580, 1.95373; winding at +k, -k: +1, -1
  zero k1, k2 (rad): 4.51409, 1.62202; winding at +k, -k: -1, +1
  zero k1, k2 (rad): 4.59319, 2.97303; winding at +k, -k: -1, +1
hopping zero k1, k2 (rad): 4.27778, 2.17904
v=0.3 t: spin-up masses at +k, -k (t): -0.7366, 1.3366; |P|=0.0000
v=1.5 t: spin-up masses at +k, -k (t): 0.4634, 2.5366; |P|=1.0000
k2=2.0 rad: local min |P| at v=0, 0.3 t: 5.5e-09, 0.1707
k2=2.4 rad: local min |P| at v=0, 0.3 t: 7.4e-09, 0.1742
k2=2.8 rad: local min |P| at v=0, 0.3 t: 2.1e-09, 0.1859
|P| at (pi,0), periodic basis: 1.0000
|P| at (pi,0), atomic-position basis: 0.5481
tests ok
```
